**Field scales of diamagnetic hydrogen, with values at 6 T**

For principal quantum number $n$ and field $B$ in atomic units, the $m=0$ shell spreads by $S=\tfrac{5}{16}B^2n^4$, adjacent shells overlap at $B=\sqrt{16/5}\,n^{-7/2}$ for large $n$, and diamagnetism rivals the Coulomb force at $B=c\,n^{-3}$ with $c$ of order one. Mixing of $l$ has a threshold only if the $l$ levels are split; a shift $-\delta/n^3$ of the $s$ level gives $B_l=\sqrt{16\delta/5}\,n^{-7/2}$. The program asserts that Lorentz-force motion agrees with the scaled motion in the rotating frame, that the Kepler averages of $\rho^2$ (squared distance from the field axis) match their formula, and that the quantum spread of a shell tends to the classical range. It also asserts that the $s$ state dissolves around $B_l$, and that the contact field from a many-shell diagonalization extrapolates to within 3 percent of $\sqrt{16/5}\,n^{-7/2}$. The action integral of the planar orbit at zero energy is compared with its beta-function form. The output gives a large-$n$ contact coefficient of 1.795 against the derived 1.789. At 6 T it places shell overlap between the pairs 24–25 and 25–26, and the rivalry with the Coulomb force between $n=30$ and $n=43$, depending on the criterion.

## Check in Python

```python
"""Field scales of diamagnetic hydrogen (nonrelativistic, spinless, fixed nucleus).

Result under test, atomic units, H = p^2/2 - 1/r + (B/2) Lz + (B^2/8) rho^2:
  spread of shell n at m=0      S   = (5/16) B^2 n^4        (large n)
  l mixing against s shift -delta/n^3: B_l = sqrt(16 delta/5) n^(-7/2)
  overlap of shells n and n+1   B_n = sqrt(16/5) n^(-7/2)   (large n)
  diamagnetic force ~ Coulomb   B   = c n^(-3), c of order one
Symbols: n principal quantum number, rho distance from the field axis,
delta quantum defect of the s level, B field in units hbar/(e a0^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq
from scipy.special import (beta, eval_genlaguerre, eval_legendre, gammaln,
                           roots_laguerre, roots_legendre)

B_UNIT = const.physical_constants["atomic unit of mag. flux density"][0]
HARTREE_CM = 2 * const.Rydberg / 100
FIELD_T = 6.0
B6 = FIELD_T / B_UNIT
C_OVERLAP = np.sqrt(16 / 5)
X, W = roots_laguerre(90)


def sin2_matrix(ls):
    """Matrix of sin^2(theta) between m=0 spherical harmonics."""
    c, w = roots_legendre(80)
    p = np.array([np.sqrt((2 * l + 1) / 2) * eval_legendre(l, c) for l in ls])
    return (p * w * (1 - c**2)) @ p.T


def shell_rho2(n):
    """Matrix of rho^2 in shell n, m=0, even l, from hydrogen functions."""
    ls = np.arange(0, n, 2)
    rows = []
    for l in ls:
        u = X**(l + 1.0) * eval_genlaguerre(int(n - l - 1), 2.0 * l + 1, X)
        u = u * np.sqrt(W)
        rows.append(u / np.sqrt(np.sum(u**2)))
    u = np.array(rows)
    return (n / 2)**2 * ((u * X**2) @ u.T) * sin2_matrix(ls)


# --- Lorentz-force motion against scaled motion in the Larmor frame ---
def lorentz(t, y):
    pos, v = y[:3], y[3:]
    acc = -pos / np.linalg.norm(pos)**3 - np.cross(v, [0, 0, B6])
    return np.concatenate([v, acc])


def scaled_motion(t, y):
    x, z, vx, vz = y
    r3 = np.hypot(x, z)**3
    return [vx, vz, -x / r3 - x / 4, -z / r3]


x0, z0, vx0, vz0 = 0.8, 0.5, -0.2, 0.6
length, speed = B6**(-2 / 3), B6**(1 / 3)
start = [x0 * length, 0, z0 * length,
         vx0 * speed, B6 * x0 * length / 2, vz0 * speed]
lab = solve_ivp(lorentz, (0, 10 / B6), start, method="DOP853",
                rtol=1e-11, atol=1e-13).y[:, -1]
red = solve_ivp(scaled_motion, (0, 10), [x0, z0, vx0, vz0], method="DOP853",
                rtol=1e-11, atol=1e-13).y[:, -1]
assert abs(np.hypot(lab[0], lab[1]) / length - abs(red[0])) < 1e-6
assert abs(lab[2] / length - red[1]) < 1e-6


# --- Kepler average of rho^2 for orbits whose plane contains the axis ---
def kepler_rho2(e, b):
    """Time average of rho^2 / a^2 by quadrature over eccentric anomaly."""
    def f(u):
        major, minor = np.cos(u) - e, np.sqrt(1 - e * e) * np.sin(u)
        rho = major * np.sin(b) + minor * np.cos(b)
        return rho**2 * (1 - e * np.cos(u)) / (2 * np.pi)
    return quad(f, 0, 2 * np.pi)[0]


def rho2_formula(e, b):
    return ((0.5 + 2 * e * e) * np.sin(b)**2
            + (1 - e * e) / 2 * np.cos(b)**2)


averages = []
for e in np.linspace(0, 1, 6):
    for b in np.linspace(0, np.pi / 2, 5):
        averages.append(kepler_rho2(e, b))
        assert abs(averages[-1] - rho2_formula(e, b)) < 1e-8
assert abs(max(averages) - 2.5) < 1e-8 and abs(min(averages)) < 1e-8

# --- Quantum spread inside one shell, and its large-n limit ---
shell_n = np.array([10, 20, 40])
ends = np.array([eigvalsh(shell_rho2(n))[[0, -1]] / n**4 for n in shell_n])
limits = [np.polyfit(1 / shell_n, ends[:, j], 2)[-1] for j in (0, 1)]
assert abs(limits[0]) < 0.03 and abs(limits[1] - 2.5) < 0.03


# --- l mixing when the s level is shifted by -delta/n^3 ---
def s_weight(n, x, delta=0.01):
    """Largest s weight in one eigenstate at B = x * B_l."""
    b2 = (x * np.sqrt(16 * delta / 5) * n**-3.5)**2
    h = b2 / 8 * shell_rho2(n)
    h[0, 0] -= delta / n**3
    return np.max(eigh(h)[1][0]**2)


ratios = [0.5, 1.0, np.sqrt(2), 2.0]
weights = [s_weight(20, x) for x in ratios]
weight_large_n = s_weight(40, 1.0)
weight_pure = np.max(eigh(shell_rho2(20))[1][0]**2)
assert weights[0] > 0.95 and weights[3] < 0.5 and weight_pure < 0.5
assert abs(weights[1] - weight_large_n) < 0.03


# --- Many-shell diagonalization: first contact of shells n and n+1 ---
def many_shell(n, extra=0):
    """Field-free H and rho^2/8 in an orthonormal Laguerre basis."""
    nmax = int(1.5 * n) + 14 + extra
    lmax = min(n + 6 + extra, nmax - 1)
    lk = [(l, k) for l in range(0, lmax + 1, 2) for k in range(nmax - l)]
    u, du = [], []
    for l, k in lk:
        norm = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + 2 * l + 3)))
        lag = eval_genlaguerre(k, 2.0 * l + 2, X)
        dlag = -eval_genlaguerre(k - 1, 2.0 * l + 3, X) if k else 0 * X
        f = norm * np.sqrt(W)
        u.append(f * X**(l + 1.0) * lag)
        du.append(f * X**float(l) * ((l + 1 - X / 2) * lag + X * dlag))
    u, du = np.array(u), np.array(du)
    l = np.array([q[0] for q in lk])
    same = l[:, None] == l[None, :]
    kin = du @ du.T / 2 + (l * (l + 1) / 2)[:, None] * ((u / X**2) @ u.T)
    h0 = same * ((2 / n)**2 * kin - (2 / n) * ((u / X) @ u.T))
    ang = sin2_matrix(np.arange(0, lmax + 1, 2))[np.ix_(l // 2, l // 2)]
    dia = (n / 2)**2 / 8 * ((u * X**2) @ u.T) * ang
    return (h0 + h0.T) / 2, (dia + dia.T) / 2


def contact(n, extra=0):
    """B n^(7/2) where the top of shell n meets the bottom of n+1."""
    h0, dia = many_shell(n, extra)
    below = sum((j + 1) // 2 for j in range(1, n + 1))

    def gap(s):
        e = eigvalsh(h0 + s * n**-7.0 * dia, subset_by_index=[below - 1, below])
        return (e[1] - e[0]) * n**3

    field_free = (1 / n**2 - 1 / (n + 1)**2) / 2 * n**3
    assert abs(gap(0.0) - field_free) < 1e-5
    s_old, s_new = 1.0, 2.0
    g_old, g_new = gap(s_old), gap(s_new)
    for _ in range(12):
        step = -g_new * (s_new - s_old) / (g_new - g_old)
        if g_new < 1e-3:
            return np.sqrt(s_new + step)
        s_old, g_old = s_new, g_new
        s_new = s_new + step
        g_new = gap(s_new)
    raise AssertionError("no contact found")


contact_n = np.array([10, 14, 20])
prefactors = np.array([contact(int(n)) for n in contact_n])
assert abs(contact(10, extra=8) - prefactors[0]) < 2e-3
fit = np.polyfit(1 / contact_n, prefactors, 2)
assert abs(fit[-1] / C_OVERLAP - 1) < 0.03
n_contact = brentq(lambda n: np.polyval(fit, 1 / n) * n**-3.5 - B6, 12, 40)
n_low = int(np.floor(n_contact))
pair = [n_low, n_low + 1]
pair_T = [contact(n) * n**-3.5 * B_UNIT for n in pair]
assert pair_T[0] > FIELD_T > pair_T[1]

# --- Linear Zeeman overlap of levels with different m ---
n_zeeman = next(n for n in range(2, 100)
                if -0.5 / n**2 + B6 * (n - 1) / 2
                > -0.5 / (n + 1)**2 - B6 * n / 2)
assert abs(n_zeeman - B6**-0.25) < 1

# --- Planar radial orbit lifted to E = 0: action from its definition ---
r_turn = (8 / B6**2)**(1 / 3)
# r = q^2 removes the integrable singularity at the nucleus
action = quad(lambda q: 2 * np.sqrt(max(2 - B6**2 * q**6 / 4, 0)),
              0, np.sqrt(r_turn))[0] / np.pi
c_lift = (2 / (3 * np.pi) * beta(1 / 6, 1.5))**3
assert abs(action / (c_lift / B6)**(1 / 3) - 1) < 1e-6

n_overlap = (C_OVERLAP / B6)**(2 / 7)
print(f"field: {FIELD_T:.1f} T")
print(f"atomic unit of field: {B_UNIT:.5e} T")
print(f"field in atomic units: {B6:.4e}")
for n, (lo, hi) in zip(shell_n, ends):
    print(f"shell n={n}: rho^2/n^4 lowest {lo:.4f}, highest {hi:.4f} a0^2")
print(f"large-n limits: lowest {limits[0]:.4f}, highest {limits[1]:.4f} a0^2")
for x, w in zip(ratios, weights):
    print(f"n=20, B/B_l={x:.3f}: largest s weight {w:.3f}")
print(f"n=40, B/B_l=1: largest s weight {weight_large_n:.3f}")
print(f"n=20, delta=0, any B>0: largest s weight {weight_pure:.3f}")
for label, d in (("0.01", 0.01), ("alpha^2", const.alpha**2)):
    n_l = (np.sqrt(16 * d / 5) / B6)**(2 / 7)
    print(f"l mixing, delta={label} ({d:.2e}): n = {n_l:.1f}")
print(f"overlap coefficient sqrt(16/5): {C_OVERLAP:.4f}")
for n, p in zip(contact_n, prefactors):
    print(f"many-shell contact n={n}: B n^(7/2) = {p:.4f} a.u.")
print(f"many-shell coefficient, large-n limit: {fit[-1]:.4f} a.u.")
print(f"shell overlap, bare n^(-7/2): n = {B6**(-2 / 7):.1f}")
print(f"shell overlap, with sqrt(16/5): n = {n_overlap:.1f}")
print(f"shell overlap, many-shell interpolation: n = {n_contact:.2f}")
for n, t in zip(pair, pair_T):
    print(f"many-shell contact field of n={n} and {n + 1}: {t:.3f} T")
print(f"linear Zeeman overlap n^(-4): n = {B6**-0.25:.1f}")
print(f"first shell overlapped by linear Zeeman: n = {n_zeeman}")
for label, c in (("force equal at r=2n^2", 2**-0.5),
                 ("cyclotron = Kepler frequency", 1.0),
                 ("planar orbit lifted to E=0", c_lift),
                 ("force equal at r=n^2", 2.0)):
    print(f"{label}: B n^3 = {c:.3f}, n = {(c / B6)**(1 / 3):.1f}")
for n in (10, 20, 24, 34):
    spacing = HARTREE_CM / n**3
    spread = 5 / 16 * B6**2 * n**4 * HARTREE_CM
    print(f"n={n}: 1/n^3 = {spacing:.3f}, spread S = {spread:.3f} cm^-1")
print("all good")
```

Output:

```
field: 6.0 T
atomic unit of field: 2.35052e+05 T
field in atomic units: 2.5526e-05
shell n=10: rho^2/n^4 lowest 0.2128, highest 2.2926 a0^2
shell n=20: rho^2/n^4 lowest 0.1092, highest 2.3923 a0^2
shell n=40: rho^2/n^4 lowest 0.0553, highest 2.4451 a0^2
large-n limits: lowest -0.0000, highest 2.5000 a0^2
n=20, B/B_l=0.500: largest s weight 0.994
n=20, B/B_l=1.000: largest s weight 0.880
n=20, B/B_l=1.414: largest s weight 0.525
n=20, B/B_l=2.000: largest s weight 0.164
n=40, B/B_l=1: largest s weight 0.879
n=20, delta=0, any B>0: largest s weight 0.368
l mixing, delta=0.01 (1.00e-02): n = 12.6
l mixing, delta=alpha^2 (5.33e-05): n = 5.9
overlap coefficient sqrt(16/5): 1.7889
many-shell contact n=10: B n^(7/2) = 1.9869 a.u.
many-shell contact n=14: B n^(7/2) = 1.9187 a.u.
many-shell contact n=20: B n^(7/2) = 1.8746 a.u.
many-shell coefficient, large-n limit: 1.7948 a.u.
shell overlap, bare n^(-7/2): n = 20.5
shell overlap, with sqrt(16/5): n = 24.2
shell overlap, many-shell interpolation: n = 24.50
many-shell contact field of n=24 and 25: 6.451 T
many-shell contact field of n=25 and 26: 5.583 T
linear Zeeman overlap n^(-4): n = 14.1
first shell overlapped by linear Zeeman: n = 14
force equal at r=2n^2: B n^3 = 0.707, n = 30.3
cyclotron = Kepler frequency: B n^3 = 1.000, n = 34.0
planar orbit lifted to E=0: B n^3 = 1.559, n = 39.4
force equal at r=n^2: B n^3 = 2.000, n = 42.8
n=10: 1/n^3 = 219.475, spread S = 0.447 cm^-1
n=20: 1/n^3 = 27.434, spread S = 7.150 cm^-1
n=24: 1/n^3 = 15.876, spread S = 14.827 cm^-1
n=34: 1/n^3 = 5.584, spread S = 59.721 cm^-1
all good
```
